# Electrothermal Stability: Differential Thermal Resistance Times Power Slope Below One: verification in Python

```python
"""Electrothermal stability: for a surface at one common temperature and a
circuit much faster than the heat flow, an operating point is stable against
small disturbances if and only if
    S = R_d * dP/dT < 1,   R_d = 1/(dQ/dT),
P = dissipated power at fixed external bias, Q = steady heat flow to the base,
T = surface temperature, R_d = differential thermal resistance.
Test object: a slab with conductivity k = k0*T0/T, heated on its top face by a
transistor with I = (K/2)*(T0/T)*u^2, u = u0 + phi*(T - T0) (gate overdrive).
The derived S is compared with the rates of a discretized nonlinear slab.
Units: V, A, W, K, s, cm, J.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar, root

T0 = 300.0             # base temperature, K
K_GAIN = 8.0           # transistor gain, A/V^2
PHI = 0.005            # fall of threshold voltage per kelvin, V/K
U0 = 0.5               # gate overdrive at T0, V
LENGTH = 0.04          # slab thickness, cm
AREA = 0.01            # slab area, cm^2
K0 = 4.0               # conductivity at T0, W/(cm K)
C_VOL = 2.5            # heat capacity per volume, J/(cm^3 K)
R0 = LENGTH / (AREA * K0)
N = 40                 # slab intervals
H = LENGTH / N
X = np.arange(N) * H   # nodes; the base node is held at T0


def current(T, u0=U0):
    return 0.5 * K_GAIN * (T0 / T) * (u0 + PHI * (T - T0))**2


def current_slope(T, u0=U0):
    return current(T, u0) * (2 * PHI / (u0 + PHI * (T - T0)) - 1 / T)


def heat_out(T):
    return T0 / R0 * np.log(T / T0)


def r_diff(T):
    return R0 * T / T0


def stability_number(T, u0=U0):
    """Derived S on the steady curve with the device voltage held fixed."""
    return np.log(T / T0) * (2 * PHI * T / (u0 + PHI * (T - T0)) - 1)


# ---- discretized nonlinear slab, built from the local conduction law ----
def fluxes(nodes):
    full = np.append(nodes, T0)
    k_mid = K0 * T0 / (0.5 * (full[:-1] + full[1:]))
    return AREA * k_mid * (full[:-1] - full[1:]) / H


def slab_rate(nodes, power, c_profile):
    q = fluxes(nodes)
    net = np.empty(N)
    net[0] = power(nodes[0]) - q[0]
    net[1:] = q[:-1] - q[1:]
    volume = np.full(N, AREA * H)
    volume[0] *= 0.5
    return net / (c_profile * volume)


def slab_steady(T_top):
    """Steady profile for a given top temperature, and the power it needs."""
    def residual(inner):
        q = fluxes(np.append(T_top, inner))
        return q[:-1] - q[1:]
    guess = T_top + (T0 - T_top) * X[1:] / LENGTH
    sol = root(residual, guess, tol=1e-12)
    assert np.max(np.abs(residual(sol.x))) < 1e-7
    nodes = np.append(T_top, sol.x)
    return nodes, fluxes(nodes)[0]


UNIFORM = np.full(N, C_VOL)
GRADED = C_VOL * (1 + 4 * X / LENGTH)


def top_rate(nodes, power, c_profile=UNIFORM):
    """Largest growth rate from a numerical Jacobian; rates must be real."""
    step = 1e-3
    jac = np.empty((N, N))
    for j in range(N):
        d = np.zeros(N)
        d[j] = step
        jac[:, j] = (slab_rate(nodes + d, power, c_profile)
                     - slab_rate(nodes - d, power, c_profile)) / (2 * step)
    ev = np.linalg.eigvals(jac)
    assert np.max(np.abs(ev.imag)) < 1e-6 * np.max(np.abs(ev))
    return np.max(ev.real)


def effective_capacity(T):
    """Lumped heat capacity from the linear trial function, J/K."""
    def weight(x):
        profile = T0 * (T / T0)**(1 - x / LENGTH)
        return (1 - x / LENGTH)**2 * profile / T
    return AREA * C_VOL * quad(weight, 0, LENGTH)[0]


# ---- critical point: fold of the steady curve against S = 1 ----
fold = minimize_scalar(lambda T: -heat_out(T) / current(T),
                       bounds=(310, 900), method="bounded",
                       options={"xatol": 1e-7})
T_crit = brentq(lambda T: stability_number(T) - 1, 310, 900)
assert abs(fold.x - T_crit) < 1e-2
V_crit = heat_out(T_crit) / current(T_crit)
P_crit = heat_out(T_crit)

# ---- slab rates against the derived condition ----
rows = []
for T in (350.0, 400.0, T_crit - 5, T_crit + 5, 450.0, 500.0):
    nodes, p_slab = slab_steady(T)
    assert abs(p_slab / heat_out(T) - 1) < 1e-4
    dq = (slab_steady(T + 0.1)[1] - slab_steady(T - 0.1)[1]) / 0.2
    assert abs(dq * r_diff(T) - 1) < 1e-4
    volt = p_slab / current(T)

    def power(t, v=volt):
        return v * current(t)
    dp = (power(T + 0.01) - power(T - 0.01)) / 0.02
    S = stability_number(T)
    assert abs(dp / dq - S) < 1e-3
    s_max = top_rate(nodes, power)
    s_graded = top_rate(nodes, power, GRADED)
    assert (s_max < 0) == (S < 1) and (s_graded < 0) == (S < 1)
    s_lump = (S - 1) / (r_diff(T) * effective_capacity(T))
    assert s_max > s_lump - 0.005 * abs(s_lump)
    if abs(T - T_crit) < 6:
        assert abs(s_max / s_lump - 1) < 0.03
    chord = (T - T0) / p_slab * dp
    rows.append((T, volt, S, chord, s_max, s_lump))

# ---- the ordinary ratio (T-T0)/P wrongly calls the 450 K state safe ----
assert rows[4][3] < 1 < rows[4][2] and rows[4][4] > 0

# ---- a series resistor at the same operating point restores stability ----
R_SER = 2.0
nodes450, p450 = slab_steady(450.0)
i450 = current(450.0)
v450 = p450 / i450
supply = v450 + R_SER * i450
S_ser = r_diff(450.0) * (v450 - R_SER * i450) * current_slope(450.0)
s_ser = top_rate(nodes450, lambda t: current(t) * (supply - R_SER * current(t)))
assert S_ser < 1 and s_ser < 0
R_half = v450 / i450
s_half = top_rate(nodes450, lambda t: current(t) * (2 * v450 - R_half * current(t)))
s_nofeed = top_rate(nodes450, lambda t: p450)
assert abs(s_half / s_nofeed - 1) < 1e-4

# ---- circuit formula with finite output conductance ----
LAM, V_SUP, T_TEST = 0.01, 40.0, 400.0


def solve_current(T):
    return brentq(lambda i: i - current(T) * (1 + LAM * (V_SUP - R_SER * i)),
                  0, 50, xtol=1e-13)


def circuit_power(T):
    i = solve_current(T)
    return i * (V_SUP - R_SER * i)


i_t = solve_current(T_TEST)
v_t = V_SUP - R_SER * i_t
g_out = LAM * current(T_TEST)
slope_formula = ((v_t - R_SER * i_t) * current_slope(T_TEST) * (1 + LAM * v_t)
                 / (1 + g_out * R_SER))
slope_numeric = (circuit_power(T_TEST + 0.01) - circuit_power(T_TEST - 0.01)) / 0.02
assert abs(slope_numeric / slope_formula - 1) < 1e-5

# ---- strongly driven gate: heating lowers the current ----
U_HIGH = 4.0
nodes_h, p_h = slab_steady(350.0)
v_h = p_h / current(350.0, U_HIGH)
S_high = stability_number(350.0, U_HIGH)
s_high = top_rate(nodes_h, lambda t: v_h * current(t, U_HIGH))
s_high_free = top_rate(nodes_h, lambda t: p_h)
assert S_high < 0 and s_high < s_high_free < 0


# ---- steady states at 25 V and their response to the voltage ----
def steady_low(v):
    return brentq(lambda T: heat_out(T) - v * current(T), T0, T_crit, xtol=1e-11)


V_OP = 25.0
T_low = steady_low(V_OP)
T_high = brentq(lambda T: heat_out(T) - V_OP * current(T), T_crit, 1000)
gain = r_diff(T_low) * current(T_low) / (1 - stability_number(T_low))
gain_fd = (steady_low(V_OP + 1e-3) - steady_low(V_OP - 1e-3)) / 2e-3
assert abs(gain_fd / gain - 1) < 1e-5
assert stability_number(T_low) < 1 < stability_number(T_high)


# ---- cold starts of the slab below and above the critical voltage ----
def cold_start(v):
    def hot(t, y):
        return y[0] - 600.0
    hot.terminal = True
    return solve_ivp(lambda t, y: slab_rate(y, lambda T: v * current(T), UNIFORM),
                     (0, 0.2), np.full(N, T0), method="BDF",
                     rtol=1e-6, atol=1e-6, events=hot)


v_below, v_above = 0.97 * V_crit, 1.03 * V_crit
run_below, run_above = cold_start(v_below), cold_start(v_above)
assert run_below.success and len(run_below.t_events[0]) == 0
assert abs(run_below.y[0, -1] - steady_low(v_below)) < 0.1
assert len(run_above.t_events[0]) == 1

print(f"base temperature T0 = {T0:.0f} K")
print(f"gain K = {K_GAIN:.1f} A/V^2, threshold fall phi = {PHI*1e3:.1f} mV/K")
print(f"gate overdrive at T0, u0 = {U0:.2f} V; current at T0 = {current(T0):.3f} A")
print(f"slab thickness = {LENGTH:.3f} cm, area = {AREA:.3f} cm^2")
print(f"conductivity at T0 = {K0:.1f} W/(cm K), heat capacity = {C_VOL:.1f} J/(cm^3 K)")
print(f"thermal resistance at T0, R0 = {R0:.3f} K/W")
print(f"critical temperature = {T_crit:.2f} K")
print(f"critical voltage = {V_crit:.3f} V")
print(f"critical current = {current(T_crit):.3f} A")
print(f"critical power = {P_crit:.2f} W = {P_crit/constants.erg:.4e} erg/s")
print(f"at critical point: R_d = {r_diff(T_crit):.4f} K/W, "
      f"(T-T0)/P = {(T_crit-T0)/P_crit:.4f} K/W")
print(f"at critical point: dP/dT = {V_crit*current_slope(T_crit):.4f} W/K")
print(f"at critical point: C_eff = {effective_capacity(T_crit)*1e3:.4f} mJ/K")
print("slab states: T (K), V (V), S, S from (T-T0)/P, slab rate (1/s), lumped rate (1/s)")
for r in rows:
    print(f"  {r[0]:.2f}  {r[1]:.3f}  {r[2]:.4f}  {r[3]:.4f}  {r[4]:.2f}  {r[5]:.2f}")
for name, T in (("lower", T_low), ("upper", T_high)):
    print(f"{name} state at {V_OP:.0f} V: T = {T:.2f} K, I = {current(T):.3f} A, "
          f"P = {heat_out(T):.2f} W")
    print(f"  R_d = {r_diff(T):.4f} K/W, dP/dT = {V_OP*current_slope(T):.4f} W/K, "
          f"S = {stability_number(T):.4f}")
print(f"lower state at {V_OP:.0f} V: dT/dV = {gain:.3f} K/V, "
      f"without feedback {r_diff(T_low)*current(T_low):.3f} K/V")
print(f"450 K state: I = {i450:.3f} A, device voltage = {v450:.3f} V, P = {p450:.2f} W")
print(f"450 K with series {R_SER:.1f} ohm: supply = {supply:.3f} V, "
      f"S = {S_ser:.4f}, slab rate = {s_ser:.1f} 1/s")
print(f"450 K at half supply: series = {R_half:.3f} ohm, slab rate = {s_half:.1f} 1/s")
print(f"450 K at constant power: slab rate = {s_nofeed:.1f} 1/s")
print(f"overdrive {U_HIGH:.1f} V, 350 K: V = {v_h:.4f} V, "
      f"I = {current(350.0, U_HIGH):.2f} A, S = {S_high:.4f}")
print(f"  slab rate = {s_high:.1f} 1/s, at constant power {s_high_free:.1f} 1/s")
print(f"cold start at {v_below:.3f} V: settles at {run_below.y[0, -1]:.2f} K")
print(f"cold start at {v_above:.3f} V: reaches 600 K after "
      f"{run_above.t_events[0][0]*1e3:.2f} ms")
print("all tests passed")
```

It prints:

```
base temperature T0 = 300 K
gain K = 8.0 A/V^2, threshold fall phi = 5.0 mV/K
gate overdrive at T0, u0 = 0.50 V; current at T0 = 1.000 A
slab thickness = 0.040 cm, area = 0.010 cm^2
conductivity at T0 = 4.0 W/(cm K), heat capacity = 2.5 J/(cm^3 K)
thermal resistance at T0, R0 = 1.000 K/W
critical temperature = 433.86 K
critical voltage = 29.268 V
critical current = 3.782 A
critical power = 110.69 W = 1.1069e+09 erg/s
at critical point: R_d = 1.4462 K/W, (T-T0)/P = 1.2094 K/W
at critical point: dP/dT = 0.6915 W/K
at critical point: C_eff = 0.3047 mJ/K
slab states: T (K), V (V), S, S from (T-T0)/P, slab rate (1/s), lumped rate (1/s)
  350.00  23.979  0.5652  0.5238  -1068.59  -1161.42
  400.00  28.768  0.8630  0.7500  -322.18  -330.62
  428.86  29.259  0.9819  0.8256  -41.17  -41.35
  438.86  29.260  1.0174  0.8463  39.37  39.22
  450.00  29.193  1.0542  0.8667  120.79  119.62
  500.00  28.379  1.1919  0.9333  404.01  390.67
lower state at 25 V: T = 355.77 K, I = 2.046 A, P = 51.15 W
  R_d = 1.1859 K/W, dP/dT = 0.5130 W/K, S = 0.6084
upper state at 25 V: T = 642.06 K, I = 9.131 A, P = 228.27 W
  R_d = 2.1402 K/W, dP/dT = 0.6772 W/K, S = 1.4494
lower state at 25 V: dT/dV = 6.196 K/V, without feedback 2.427 K/V
450 K state: I = 4.167 A, device voltage = 29.193 V, P = 121.64 W
450 K with series 2.0 ohm: supply = 37.527 V, S = 0.7533, slab rate = -520.5 1/s
450 K at half supply: series = 7.006 ohm, slab rate = -1847.5 1/s
450 K at constant power: slab rate = -1847.5 1/s
overdrive 4.0 V, 350 K: V = 0.7467 V, I = 61.93 A, S = -0.0272
  slab rate = -2261.3 1/s, at constant power -2212.4 1/s
cold start at 28.390 V: settles at 390.91 K
cold start at 30.146 V: reaches 600 K after 11.66 ms
all tests passed
```
